**Dyadic Green tensor of a homogeneous medium: source singularity and imaginary part**

**1. Premises and conventions**

SI units are used. A real field is the real part of a complex amplitude times exp(−iωt), with ω > 0. The medium fills all space. It is linear, homogeneous, isotropic, nonmagnetic and local, with relative permittivity ε(ω) = n² ≠ 0. The wavenumber is k = nω/c, with Im k > 0 in an absorbing medium. A lossless medium with real n > 0 is the limit Im k → 0⁺.

A current density j placed in the medium obeys

∇ × E = iωμ₀H, ∇ × H = j − iωε₀εE.

Taking the curl of the first equation and inserting the second gives

∇ × ∇ × E − k²E = iωμ₀ j. (1)

The Green tensor G is defined by

∇ × ∇ × G − k²G = I δ(R), R = r − r′, (2)

where I is the unit tensor and the curls act on r, column by column. By superposition,

E(r) = iωμ₀ ∫ G(r − r′)·j(r′) d³r′. (3)

Equation (2) contains a delta function, so its derivatives are taken in the sense of distributions: they are moved by partial integration onto a smooth test function φ of compact support. Below, R = |R| and R̂ = R/R.

**2. Reduction to a scalar function**

The divergence of a curl vanishes. The divergence of (2) is therefore

−k² ∇·G = ∇δ(R), or ∇·G = −∇δ(R)/k².

With ∇ × ∇ × G = ∇(∇·G) − ∇²G, equation (2) becomes

−(∇² + k²)G = (I + ∇∇/k²) δ(R). (4)

Let g solve the scalar equation (∇² + k²)g = −δ(R). Derivatives with constant coefficients commute, so (4) is solved by

G = (I + ∇∇/k²) g, g = exp(ikR)/(4πR). (5)

The stated g does solve the scalar equation. For R > 0,

∇²g = (1/R) d²(Rg)/dR² = −k²g.

At the origin, the flux of ∇g through a small sphere is 4πR² dg/dR = (ikR − 1) exp(ikR), which tends to −1. This is the flux required by the source −δ(R), since the volume integral of k²g over the sphere tends to zero.

The tensor (5) also solves (2) itself. Its divergence is

∇·G = ∇(g + ∇²g/k²) = −∇δ(R)/k²,

and with this divergence the step from (2) to (4) can be reversed.

For Im k > 0 the solution is unique among tempered distributions. The difference D of two solutions has zero divergence and obeys (∇² + k²)D = 0. Its Fourier transform satisfies (k² − q²)D̂(q) = 0. Because Im k > 0 and n² ≠ 0 exclude k² = q² for every real q when k² is not a nonnegative real number, D = 0. The lossless case is then defined by the limit Im k → 0⁺, which selects the outgoing wave exp(ikR).

**3. The tensor away from the source**

For a function of R alone,

∂ᵢ∂ⱼg = (g′/R)(δᵢⱼ − R̂ᵢR̂ⱼ) + g″ R̂ᵢR̂ⱼ,

where a prime on g denotes d/dR. Differentiating g gives

g′ = g (ik − 1/R),
g″ = g (−k² − 2ik/R + 2/R²).

Inserting these in (5) and writing x = kR gives, for R > 0,

G = g [A (I − R̂R̂) + B R̂R̂], (6)
A = 1 + i/x − 1/x²,
B = −2i/x + 2/x².

Sorted by powers of R, the same result reads

G = [exp(ikR)/(4π)] { (I − R̂R̂)/R + i(I − 3R̂R̂)/(kR²) − (I − 3R̂R̂)/(k²R³) }. (7)

The 1/R term is transverse to R̂. The tensor is symmetric and even in R.

**4. The singularity at the source**

The 1/R³ term in (7) is not absolutely integrable at the origin, so (7) alone does not define a distribution. The definition of the distributional derivative supplies what is missing:

⟨∂ᵢ∂ⱼg, φ⟩ = ∫ g ∂ᵢ∂ⱼφ d³R = lim(a→0) ∫_{R>a} g ∂ᵢ∂ⱼφ d³R.

The limit exists because g is integrable. The outward normal of the region R > a on its inner surface is −R̂. A first partial integration gives

∫_{R>a} g ∂ᵢ∂ⱼφ d³R = −∮ R̂ᵢ g ∂ⱼφ dS − ∫_{R>a} (∂ᵢg)(∂ⱼφ) d³R.

The surface term is of order a²·(1/a) = a and vanishes in the limit. A second partial integration gives

−∫_{R>a} (∂ᵢg)(∂ⱼφ) d³R = ∮ R̂ⱼ(∂ᵢg) φ dS + ∫_{R>a} φ ∂ᵢ∂ⱼg d³R.

On the sphere, ∂ᵢg = R̂ᵢ g′(a), with a²g′(a) → −1/(4π) and φ → φ(0). Since ∮ R̂ᵢR̂ⱼ dΩ = (4π/3)δᵢⱼ, the surface term tends to −δᵢⱼφ(0)/3. Hence

∂ᵢ∂ⱼg = PV ∂ᵢ∂ⱼg − (1/3) δᵢⱼ δ(R), (8)

where PV means that a ball centred on the source is excluded from the integral and its radius is then sent to zero. The complete Green tensor is

G = PV { g [A (I − R̂R̂) + B R̂R̂] } − I δ(R)/(3k²). (9)

The factor 1/3 belongs to the spherical exclusion. For another shape, shrunk at fixed proportions around the source, with outward normal ν, the same surface term gives −Lᵢⱼφ(0), where

Lᵢⱼ = (1/4π) ∮ R̂ᵢνⱼ/R² dS.

The trace of L is 1, because R̂·ν dS/R² is the element of solid angle. For a cylinder of radius a and half-height b, centred on the source with its axis along z, the two end faces give

L_zz = ∫₀ᵃ b s ds/(s² + b²)^(3/2) = 1 − b/√(a² + b²).

This tends to 1 for a flat disc, b/a → 0. The delta term and the principal value both change with the shape, while their sum, being the distribution (5), does not.

**5. A check on the delta term**

The average of R̂R̂ over directions is I/3. The average of the bracket in (6) is therefore A(I − I/3) + B I/3 = (2/3) I, since the inverse powers of x cancel. Integrating (9) over a ball of radius a gives

∫_{R<a} G d³R = (2/3) I ∫₀ᵃ R exp(ikR) dR − I/(3k²)
= (I/k²) [ (2/3)(1 − ika) exp(ika) − 1 ]. (10)

For Im k > 0 and a → ∞ the exponential vanishes, leaving −I/k². Equation (2), integrated over all space, demands the same value: G and its derivatives decay exponentially, the curl term integrates to zero, and −k²∫G d³R = I remains. Without the delta term the integral would have been −2I/(3k²).

**6. The imaginary part at the source**

Now let n be real and positive, so that k is real. The delta term in (9) is then real. The imaginary part of (5) is

Im G = (I + ∇∇/k²) sin(kR)/(4πR). (11)

The function sin(kR)/R is a power series in R², hence smooth at the origin:

sin(kR)/(4πR) = (k/4π) [1 − k²R²/6 + O(R⁴)].

Because ∂ᵢ∂ⱼR² = 2δᵢⱼ, the second term of (11) contributes −1/3 of the first at R = 0. Thus

Im G(r, r) = (k/4π)(1 − 1/3) I = (k/6π) I = [nω/(6πc)] I. (12)

The explicit form (6) gives the same limit. Its imaginary part is

Im G = (k/4π) [F₁ (I − R̂R̂) + F₂ R̂R̂],
F₁ = sin x/x + cos x/x² − sin x/x³,
F₂ = 2 (sin x/x³ − cos x/x²),

and both F₁ and F₂ tend to 2/3 as x → 0.

The reality of k² is essential here. If Im k² ≠ 0, the last term of (7) has an imaginary part that grows as 1/R³, and (12) has no finite counterpart in this local medium.

**7. Power radiated by a point dipole**

Represent a dipole of complex amplitude p at r₀ by the current j = −iωp f(r), where f is real, smooth, normalised to ∫f d³r = 1 and concentrated around r₀. Equation (3) gives

E(r) = μ₀ω² ∫ G(r − r′)·p f(r′) d³r′.

The time-averaged power delivered by the current to the field is

P = −½ Re ∫ j*·E d³r = (ω/2) Im ∫ f p*·E d³r
= (μ₀ω³/2) Im ∬ f(r) f(r′) p*·G(r − r′)·p d³r d³r′.

The real part of G is a real symmetric tensor, so p*·(Re G)·p is real and contributes nothing to P, including its singular terms. The imaginary part is continuous. Shrinking f to a point gives

P = (μ₀ω³/2) p*·Im G(r₀, r₀)·p = n ω⁴|p|²/(12πε₀c³) = nP₀, (13)

where μ₀ε₀c² = 1 was used and P₀ is the value at n = 1 for the same p and ω.

The far field confirms the prefactor. As kR → ∞, A → 1 and B → 0, so

E → μ₀ω² [exp(ikR)/(4πR)] [p − R̂(R̂·p)].

To leading order in 1/R the curl acts as ikR̂×, hence H = kR̂ × E/(ωμ₀), and the radial energy flux is k|E|²/(2ωμ₀). The integral of |p − R̂(R̂·p)|² over directions is (4π − 4π/3)|p|² = (8π/3)|p|². The total flux is

[k/(2ωμ₀)] (μ₀ω²/4π)² (8π/3)|p|² = μ₀ω³k|p|²/(12π),

which equals (13). In a lossless medium this flux must equal the delivered power.

In (13), p is the moment that enters the macroscopic Maxwell equations as the source. If a model of the immediate surroundings of an ion replaces this source moment by ℓp, the radiated power becomes n|ℓ|²P₀. The factor n is thus the result before any local-field correction, ℓ = 1.

**8. Illustration: a Cr³⁺ ion in ruby**

Consider a Cr³⁺ ion in aluminium oxide (ruby) emitting at 694 nm, taken as the vacuum wavelength λ. The host is modelled as an infinite, isotropic, lossless medium with an assumed index n = 1.8. The ion is modelled as a classical electric dipole of amplitude |p| = ed, where e is the elementary charge and d = 0.001 nm is an assumed displacement amplitude. No local-field correction is applied.

The angular frequency is ω = 2πc/λ = 2.71 × 10¹⁵ s⁻¹, and the wavenumber in the medium is k = 2πn/λ = 0.0163 nm⁻¹. The quantities 1, 1/(kR) and 1/(kR)² in A are equal at R = 1/k = 61.4 nm. Equation (12) gives

Im G(r₀, r₀) = (k/6π) I, with k/6π = 8.65 × 10⁻⁴ nm⁻¹.

Equation (13) gives P₀ = 1.55 × 10⁻¹⁶ W in vacuum and P = 2.79 × 10⁻¹⁶ W in the model medium. Their ratio is P/P₀ = 1.80, equal to the assumed index.